# Coverage of a surface by nucleating and growing two-dimensional islands: verification in Python

```python
"""
Result under test: on an unbounded, initially bare surface with nucleation rate J
per bare area and circular islands of constant edge speed v, the mean covered
fraction is
    theta(t) = 1 - exp(-pi J v^2 t^3 / 3).
Symbols: J nucleation rate (um^-2 s^-1), v edge speed (um/s), t time (s),
tau = (3/(pi J v^2))^(1/3) time scale (s).
A candidate is a random space-time event on the whole surface; it is real if it
falls on bare area and a phantom if it falls on covered area.
The simulation makes nuclei on bare area only, in periodic square fields.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

J = 1.0e-5              # um^-2 s^-1
v = 0.02                # um/s
temperature = 1050.0    # K
energy_J = 2.0          # eV, assumed activation energy of J
energy_v = 1.5          # eV, assumed activation energy of v
temperature_error = 10.0  # K
zone = 1.0              # um, width of the depleted zone around islands
start_radius = 1.0e-3   # um
top_ratio = 0.01        # nucleation rate on top of islands divided by J

tau = (3 / (np.pi * J * v**2)) ** (1 / 3)


def coverage(t):
    return 1 - np.exp(-np.pi * J * v**2 * t**3 / 3)


def triangle_coverage(t):
    return 1 - np.exp(-np.sqrt(3) * J * v**2 * t**3)


def half_time_from_definition(rate, speed):
    """Solve for half coverage with the backward cone integrated numerically."""
    def excess(t):
        cone = quad(lambda s: rate * np.pi * (speed * (t - s))**2, 0, t)[0]
        return cone - np.log(2)
    return brentq(excess, 1.0, 1.0e4)


t50 = tau * np.log(2) ** (1 / 3)
t99 = tau * np.log(100) ** (1 / 3)
assert abs(half_time_from_definition(J, v) / t50 - 1) < 1e-8

# Fastest coverage: numerical derivative and search against the closed forms
step = 1e-3 * tau
search = minimize_scalar(
    lambda t: -(coverage(t + step) - coverage(t - step)) / (2 * step),
    bounds=(0.3 * tau, 1.6 * tau), method="bounded", options={"xatol": 1e-4 * tau})
t_peak = tau * (2 / 3) ** (1 / 3)
peak_rate = 3 * (2 / 3) ** (2 / 3) * np.exp(-2 / 3) / tau
assert abs(search.x / t_peak - 1) < 2e-3
assert abs(-search.fun / peak_rate - 1) < 1e-4

# Final island density: integral over bare area against the closed form
density = gamma(4 / 3) * (3 / np.pi) ** (1 / 3) * (J / v) ** (2 / 3)
density_integral = J * quad(lambda t: 1 - coverage(t), 0, 4 * tau)[0]
assert abs(density_integral / density - 1) < 1e-7

# Wrong law: real nuclei only in the exponent, treated as if independent
naive_exponent = quad(
    lambda s: J * (1 - coverage(s)) * np.pi * (v * (tau - s))**2, 0, tau)[0]
naive = 1 - np.exp(-naive_exponent)

# ---- Simulation of nucleation on bare area ----
rng = np.random.default_rng(12345)
box = 120.0             # um; more than twice the longest reach of any island
horizon = 1.6 * tau
assert 2 * v * horizon < box / 2
runs = 1200
probes = 200
times = np.array([0.7 * tau, tau, 1.3 * tau, t50])


def choose_real(arrival, birth, lead=0.0):
    """Accept candidates in order of birth if no accepted island covers them.
    A positive lead (s) widens every island by v*lead for this decision."""
    blocked = arrival - lead <= birth[:, None]
    real = np.zeros(len(birth), dtype=bool)
    for i in range(len(birth)):
        real[i] = not (blocked[i, :i] & real[:i]).any()
    return real


def cover_time(arrival, chosen=None):
    if chosen is not None:
        arrival = arrival[:, chosen]
    return np.minimum(arrival.min(axis=1), 1.0001 * horizon)


names = ["disc", "zone", "triangle", "mixed_real", "mixed_all"]
samples = {name: np.zeros((runs, len(times))) for name in names}
counts = np.zeros(runs)
zone_counts = np.zeros(runs)
phantom_total = 0
candidate_total = 0
largest_disc_change = 0.0
largest_triangle_change = 0.0
mixed_changed = 0
bare_count = 0
near_count = 0
small = 1e-9 * tau

for run in range(runs):
    n = rng.poisson(J * box**2 * horizon)
    birth = np.sort(rng.uniform(0, horizon, n))
    nuclei = rng.uniform(0, box, (n, 2))
    points = np.vstack([nuclei, rng.uniform(0, box, (probes, 2))])
    dx = points[:, 0][:, None] - nuclei[:, 0][None, :]
    dy = points[:, 1][:, None] - nuclei[:, 1][None, :]
    dx -= box * np.rint(dx / box)
    dy -= box * np.rint(dy / box)
    side = np.sqrt(3) / 2 * np.abs(dx)
    flipped = dy * rng.choice([-1.0, 1.0], n)[None, :]
    disc = birth + np.sqrt(dx**2 + dy**2) / v
    triangle = birth + np.maximum(dy, side - dy / 2) / v
    mixed = birth + np.maximum(flipped, side - flipped / 2) / v

    real = choose_real(disc[:n], birth)
    real_zone = choose_real(disc[:n], birth, zone / v)
    real_triangle = choose_real(triangle[:n], birth)
    real_mixed = choose_real(mixed[:n], birth)

    disc_all = cover_time(disc[n:])
    disc_real = cover_time(disc[n:], real)
    triangle_all = cover_time(triangle[n:])
    triangle_real = cover_time(triangle[n:], real_triangle)
    mixed_all = cover_time(mixed[n:])
    mixed_real = cover_time(mixed[n:], real_mixed)
    zone_real = cover_time(disc[n:], real_zone)

    largest_disc_change = max(largest_disc_change,
                              np.abs(disc_all - disc_real).max())
    largest_triangle_change = max(largest_triangle_change,
                                  np.abs(triangle_all - triangle_real).max())
    mixed_changed += np.count_nonzero(mixed_real - mixed_all > small)
    # mixed triangles never cover a point later than discs do
    assert np.all(mixed_real <= disc_all + small)

    for name, covered in zip(names, [disc_real, zone_real, triangle_real,
                                     mixed_real, mixed_all]):
        samples[name][run] = (covered[:, None] <= times).mean(axis=0)
    counts[run] = real.sum()
    zone_counts[run] = real_zone.sum()
    candidate_total += n
    phantom_total += n - real.sum()

    born = real & (birth <= t50)
    if born.any():
        gap = v * (disc[n:][:, born] - t50).min(axis=1)
        bare_count += np.count_nonzero(gap > 0)
        near_count += np.count_nonzero((gap > 0) & (gap <= zone))
    else:
        bare_count += probes


def standard_error(values):
    return values.std(axis=0, ddof=1) / np.sqrt(runs)


mean = {name: samples[name].mean(axis=0) for name in names}
error = {name: standard_error(samples[name]) for name in names}

# Coverage laws, within five standard errors of the simulated means
assert np.all(error["disc"] < 0.004)
assert np.all(np.abs(mean["disc"] - coverage(times)) < 5 * error["disc"])
for name in ["triangle", "mixed_all"]:
    assert np.all(np.abs(mean[name] - triangle_coverage(times)) < 5 * error[name])
# The wrong law is excluded by the same data
assert abs(mean["disc"][1] - naive) > 3 * error["disc"][1]

# Phantoms change no covering time for discs or aligned triangles
assert phantom_total > 0
assert largest_disc_change < small
assert largest_triangle_change < small
# but they do for triangles of two opposite orientations
assert mixed_changed > 0

# Avrami exponent from the simulated coverages alone
log_exponent = np.log(-np.log(1 - mean["disc"]))
slope = (log_exponent[2] - log_exponent[0]) / np.log(times[2] / times[0])
assert abs(slope - 3) < 0.1

# Island density reached at the end of the simulation
density_horizon = J * quad(lambda t: 1 - coverage(t), 0, horizon)[0]
density_sim = counts.mean() / box**2
assert abs(density_sim - density_horizon) < 5 * standard_error(counts) / box**2

# Share of bare area within the zone width of an edge at half coverage
reach = v * t50
near_law = 1 - np.exp(-np.pi * J / (3 * v)
                      * ((reach + zone)**3 - zone**3 - reach**3))
near_sim = near_count / bare_count
assert abs(near_sim - near_law) < 0.01
assert mean["zone"][3] < mean["disc"][3]
assert zone_counts.mean() < counts.mean()

# ---- Other neglected effects ----
t50_triangle = (np.log(2) / (np.sqrt(3) * J * v**2)) ** (1 / 3)
assert abs(triangle_coverage(t50_triangle) - 0.5) < 1e-12
k_eV = constants.Boltzmann / constants.elementary_charge
inverse_change = (1 / temperature - 1 / (temperature + temperature_error)) / k_eV
t50_hot = half_time_from_definition(J * np.exp(energy_J * inverse_change),
                                    v * np.exp(energy_v * inverse_change))
energy_time = (energy_J + 2 * energy_v) / 3
assert abs(t50_hot / (t50 * np.exp(-energy_time * inverse_change)) - 1) < 1e-8
second_layer = quad(lambda s: top_ratio * J * coverage(s)
                    * np.pi * (v * (t99 - s))**2, 0, t99)[0]
radius_change = ((reach + start_radius)**3 - start_radius**3) / reach**3 - 1

print("MoS2 example, round model parameters")
print(f"J = {J:.1e} um^-2 s^-1")
print(f"v = {v:.3f} um/s")
print(f"time scale tau = {tau:.1f} s")
print(f"time to 50 % coverage = {t50:.1f} s = {t50/60:.2f} min")
print(f"time to 99 % coverage = {t99:.1f} s = {t99/60:.2f} min")
print(f"time of fastest coverage = {t_peak:.1f} s")
print(f"coverage at that time = {coverage(t_peak):.4f}")
print(f"peak coverage rate = {peak_rate:.3e} s^-1")
print(f"final island density = {density:.3e} um^-2 = {density*1e8:.3e} cm^-2")
print(f"mean final domain area = {1/density:.1f} um^2")
print(f"square root of that area = {density**-0.5:.2f} um")
print("Simulation")
print(f"fields = {runs}, side = {box:.0f} um, probes per field = {probes}")
print(f"simulated time = {horizon:.1f} s")
print(f"phantom share of candidates = {phantom_total/candidate_total:.3f}")
for i, label in enumerate(["0.7 tau", "1.0 tau", "1.3 tau", "t50"]):
    print(f"{label}: law {coverage(times[i]):.4f}, simulated "
          f"{mean['disc'][i]:.4f} +- {error['disc'][i]:.4f}")
print(f"wrong law (real nuclei only) at tau = {naive:.4f}")
print(f"Avrami exponent from simulation = {slope:.3f}")
print(f"density at end: law {density_horizon:.3e} um^-2")
print(f"density at end: simulated {density_sim:.3e} um^-2")
print(f"largest phantom effect, discs = {largest_disc_change:.1e} s")
print(f"largest phantom effect, triangles = {largest_triangle_change:.1e} s")
print("Triangular islands")
print(f"time to 50 %, one orientation = {t50_triangle:.1f} s")
print(f"ratio to disc time = {t50_triangle/t50:.4f}")
print(f"coverage at disc t50: law {triangle_coverage(t50):.4f}")
print(f"same, simulated one orientation = {mean['triangle'][3]:.4f}"
      f" +- {error['triangle'][3]:.4f}")
print(f"same, mixed, with phantoms = {mean['mixed_all'][3]:.4f}")
print(f"same, mixed, without phantoms = {mean['mixed_real'][3]:.4f}")
print(f"mixed: share of probes changed = {mixed_changed/(runs*probes):.4f}")
print("Depleted zone")
print(f"zone width = {zone:.1f} um")
print(f"bare share inside zone at t50: law {near_law:.4f}")
print(f"bare share inside zone at t50: simulated {near_sim:.4f}")
print(f"coverage at t50 with zone = {mean['zone'][3]:.4f}")
print(f"island density ratio with/without = {zone_counts.mean()/counts.mean():.4f}")
print("Other neglected effects")
print(f"T = {temperature:.0f} K, error = {temperature_error:.0f} K")
print(f"activation energies: J {energy_J:.1f} eV, v {energy_v:.1f} eV")
print(f"activation energy of 1/tau = {energy_time:.3f} eV")
print(f"time to 50 % when hotter = {t50_hot:.1f} s")
print(f"ratio to nominal time = {t50_hot/t50:.4f}")
print(f"on-top nucleation rate / J = {top_ratio:.2f}")
print(f"second-layer coverage at t99 below {second_layer:.4f}")
print(f"starting radius = {start_radius*1000:.1f} nm")
print(f"relative exponent change at t50 below {radius_change:.2e}")
print("PASS")
```

Printed output:

```
MoS2 example, round model parameters
J = 1.0e-05 um^-2 s^-1
v = 0.020 um/s
time scale tau = 620.4 s
time to 50 % coverage = 549.0 s = 9.15 min
time to 99 % coverage = 1032.1 s = 17.20 min
time of fastest coverage = 541.9 s
coverage at that time = 0.4866
peak coverage rate = 1.895e-03 s^-1
final island density = 5.540e-03 um^-2 = 5.540e+05 cm^-2
mean final domain area = 180.5 um^2
square root of that area = 13.44 um
Simulation
fields = 1200, side = 120 um, probes per field = 200
simulated time = 992.6 s
phantom share of candidates = 0.444
0.7 tau: law 0.2904, simulated 0.2895 +- 0.0016
1.0 tau: law 0.6321, simulated 0.6300 +- 0.0020
1.3 tau: law 0.8889, simulated 0.8875 +- 0.0013
t50: law 0.5000, simulated 0.4974 +- 0.0020
wrong law (real nuclei only) at tau = 0.6153
Avrami exponent from simulation = 2.997
density at end: law 5.528e-03 um^-2
density at end: simulated 5.495e-03 um^-2
largest phantom effect, discs = 0.0e+00 s
largest phantom effect, triangles = 0.0e+00 s
Triangular islands
time to 50 %, one orientation = 464.2 s
ratio to disc time = 0.8456
coverage at disc t50: law 0.6822
same, simulated one orientation = 0.6804 +- 0.0020
same, mixed, with phantoms = 0.6798
same, mixed, without phantoms = 0.6790
mixed: share of probes changed = 0.0081
Depleted zone
zone width = 1.0 um
bare share inside zone at t50: law 0.1867
bare share inside zone at t50: simulated 0.1857
coverage at t50 with zone = 0.4971
island density ratio with/without = 0.9132
Other neglected effects
T = 1050 K, error = 10 K
activation energies: J 2.0 eV, v 1.5 eV
activation energy of 1/tau = 1.667 eV
time to 50 % when hotter = 461.4 s
ratio to nominal time = 0.8405
on-top nucleation rate / J = 0.01
second-layer coverage at t99 below 0.0070
starting radius = 1.0 nm
relative exponent change at t50 below 2.73e-04
PASS
```
